TEMPERATURE DROP ACROSS AN ION-HEATED PHOTORESIST MASK

1. RESULT

A flat photoresist film of thickness L covers a wafer. Ions enter through its front surface and stop within a range R smaller than L. Their absorbed power per unit area, q, becomes heat at a uniform rate per unit volume between the front surface and depth R. In the steady state, with constant thermal conductivity k and no heat loss from the front surface, the front surface is hotter than the resist-wafer interface by

ΔT = T(0) − T(L) = q(L − R/2)/k.   (1)

The drop has two parts:

across the stopping layer, 0 < x < R:   qR/(2k);
across the resist beneath it, R < x < L:   q(L − R)/k.

The temperature profile is

T(x) = T(L) + (q/k)[L − R/2 − x²/(2R)]   for 0 ≤ x ≤ R,   (2)
T(x) = T(L) + (q/k)(L − x)   for R ≤ x ≤ L.   (3)

2. CONVENTIONS AND PREMISES

The depth x is measured from the front surface, x = 0, towards the wafer. The interface lies at x = L, and T(L) is the temperature on its resist side. The heat flux J(x) is the conducted power per unit area, counted positive towards the wafer. The heating density g(x) is the power released as heat per unit volume. The premises are these.

P1. The flux and all temperatures are uniform parallel to the surface, so that heat flows along x alone.
P2. The state is steady: T at each depth does not change with time.
P3. Heat conduction obeys Fourier's law, J = −k dT/dx, with the same constant k throughout the resist.
P4. No heat crosses the front surface: J(0) = 0. The ions bring their energy in as a volume source, which g describes, and not as a conducted flux at x = 0.
P5. The heating density is constant for 0 < x < R and zero for R < x < L, and its integral over depth is q.
P6. The thickness L is constant, and the temperature is continuous inside the resist.

Sections 4 to 9 replace some of these premises one at a time. Each section states its changed assumptions and keeps the other premises.

3. PROOF

Step 1: the heating density. By P5, g has one constant value g₀ in the stopping layer, and g₀R = q. Hence

g(x) = q/R for 0 < x < R,   g(x) = 0 for R < x < L.

Step 2: the energy balance. Consider the slab between the front surface and depth x, per unit area. Heat enters it through the front at the rate J(0), is released inside it at the rate ∫₀ˣ g(s) ds, and leaves it at the rate J(x). In the steady state the energy stored in the slab is constant, so the rates balance:

J(x) = J(0) + ∫₀ˣ g(s) ds.   (4)

Step 3: the flux. With J(0) = 0 and the heating density of step 1, equation (4) gives

J(x) = qx/R for 0 ≤ x ≤ R,   J(x) = q for R ≤ x ≤ L.   (5)

Both expressions equal q at x = R, so the flux is continuous there. All the absorbed power therefore crosses the lower part of the resist and enters the wafer, whereas the stopping layer carries a flux that grows from zero to q.

Step 4: from flux to temperature. Fourier's law gives dT/dx = −J/k. Integration from x to L gives

T(x) − T(L) = (1/k) ∫ₓᴸ J(s) ds.   (6)

Step 5: the lower part. For R ≤ x ≤ L the integrand in (6) is q, and the integral is q(L − x). This proves (3). At x = R it gives T(R) − T(L) = q(L − R)/k.

Step 6: the stopping layer. For 0 ≤ x ≤ R the integral in (6) is split at R:

∫ₓᴸ J ds = ∫ₓᴿ (qs/R) ds + ∫ᴿᴸ q ds
= q(R² − x²)/(2R) + q(L − R)
= q[R/2 − x²/(2R) + L − R]
= q[L − R/2 − x²/(2R)].

Here the second integral runs from R to L. Division by k proves (2).

Step 7: the drop. Setting x = 0 in (2) gives (1). Since R < L, the factor L − R/2 is positive, and the front surface is the hotter side. Since J > 0 for every x > 0, the temperature falls steadily with depth, and the front surface is the hottest plane of the resist. This completes the proof.

The term R/2 has a direct reading. The mean flux in the stopping layer is q/2, because the flux rises linearly from zero to q. The layer thus contributes the same drop as a thickness R/2 that carries the full flux. If all the heat were released at the front surface, the drop would be qL/k, which exceeds (1) by qR/(2k).

4. ANY DEPTH PROFILE OF THE HEATING

Statement. Replace P5 by any heating density g(x) ≥ 0 in 0 < x < L with integral q, and define its mean depth

x̄ = (1/q) ∫₀ᴸ x g(x) dx.

Then

ΔT = q(L − x̄)/k.   (7)

Proof. Equations (4) and (6), with J(0) = 0, give

k ΔT = ∫₀ᴸ [∫₀ˣ g(s) ds] dx.

The double integral covers the region 0 < s < x < L. For fixed s, the variable x runs from s to L, which is a length L − s. Exchanging the order of integration therefore gives

k ΔT = ∫₀ᴸ (L − s) g(s) ds = qL − qx̄,

which is (7).

The heat released at depth s thus adds to the drop in proportion to the distance L − s that it travels to the interface. For uniform heating down to R the mean depth is R/2, and (7) returns (1). For a heating density that falls linearly to zero at R,

g(x) = (2q/R)(1 − x/R),

the mean depth is R/3, and the drop is q(L − R/3)/k.

Equation (7) also bounds the effect of the shape. If all the heat is released between the surface and R, then 0 ≤ x̄ ≤ R, and

q(L − R)/k ≤ ΔT ≤ qL/k.   (8)

5. CONDUCTIVITY THAT VARIES

5a. A modified stopping layer. Replace the single k in P3 by a constant k₁ for 0 < x < R and a constant k₂ for R < x < L. Then

ΔT = qR/(2k₁) + q(L − R)/k₂.   (9)

Proof. The flux (5) follows from the energy balance and does not contain the conductivity. Dividing it by k₁ in the first layer and by k₂ in the second, and integrating, gives qR/(2k₁) and q(L − R)/k₂. The temperature is continuous at R, so the two drops add.

5b. Conductivity that depends on temperature. Replace the constant k by a positive function k(T). Then

∫ k(T) dT from T(L) to T(0) = q(L − R/2).   (10)

Proof. Fourier's law reads −k(T) dT/dx = J(x). Integration over x from 0 to L turns the left side into the integral in (10). The right side is the integral of (5), which is q(L − R/2).

For the linear law k(T) = k_L[1 + b(T − T(L))] with b ≠ 0, write Δ₀ = q(L − R/2)/k_L. Equation (10) becomes

ΔT + bΔT²/2 = Δ₀,

with the two roots ΔT = [−1 ± √(1 + 2bΔ₀)]/b. At the front surface the conductivity is k_L(1 + bΔT) = ±k_L√(1 + 2bΔ₀). It must be positive, so the upper sign holds:

ΔT = [√(1 + 2bΔ₀) − 1]/b,   provided 1 + 2bΔ₀ > 0.   (11)

6. HEAT LOSS FROM THE FRONT SURFACE

Statement. Replace P4 by a net loss p per unit area from the front surface to the surroundings. Then

ΔT = [q(L − R/2) − pL]/k.   (12)

Proof. The loss flows out of the resist against the positive x direction, so J(0) = −p. Equation (4) then lowers the flux (5) by p at every depth. Integrated over the thickness, this lowers k ΔT by pL.

A bound for thermal radiation follows. Let the loss be radiation alone, let the emissivity and absorptivity not exceed 1, and let the surroundings be black and no hotter than the front surface, with p ≥ 0. The net loss cannot exceed the emitted power, so 0 ≤ p ≤ σT(0)⁴, where σ is the Stefan-Boltzmann constant and T is absolute. By (12), a loss p ≥ 0 cannot raise T(0) above T(L) + q(L − R/2)/k. Radiation therefore lowers the drop by at most

δ_rad = (σL/k)[T(L) + q(L − R/2)/k]⁴.   (13)

7. A WAFER THAT WARMS AT A CONSTANT RATE

Statement. Replace P2 by a common warming rate β = ∂T/∂t, the same at every depth and constant in time. Let C be the constant heat capacity of the resist per unit volume. Then

ΔT = q(L − R/2)/k − CβL²/(2k).   (14)

Proof. The slab between the surface and depth x now stores heat at the rate Cβx per unit area. The energy balance becomes

J(x) = ∫₀ˣ g(s) ds − Cβx.

The first term is the flux (5). The second contributes −Cβ∫₀ᴸ x dx = −CβL²/2 to the integral of the flux. Division by k gives (14).

Since the flux does not depend on time, ΔT stays constant while both sides of the resist warm. For β > 0 the drop is smaller than (1), because part of the heat stays in the resist: the flux into the wafer is q − CβL.

8. APPROACH TO THE STEADY DROP

Statement. Let the resist start at the uniform temperature T(L), let the interface stay at T(L), and let the beam switch on at time t = 0 with constant q. With C as in section 7, let D = k/C and

τ = 4L²/(π²D).   (15)

Then the drop ΔT(t) approaches the steady value ΔT of (1) from below, with

0 ≤ ΔT − ΔT(t) ≤ (qL/k) exp(−t/τ).   (16)

Proof. Let r(x,t) be the steady temperature minus the actual temperature. Both temperatures obey the heat equation with the same source, so the source cancels in their difference:

∂r/∂t = D ∂²r/∂x²,   ∂r/∂x = 0 at x = 0,   r = 0 at x = L.

At t = 0, r equals the steady profile measured from T(L). The steady flux lies between 0 and q, so (6) gives

0 ≤ r(x,0) ≤ q(L − x)/k.

Compare r with the function

v(x,t) = (qL/k) cos(πx/(2L)) exp(−t/τ).

Its time derivative is −v/τ, and D times its second space derivative is −Dπ²v/(4L²). By (15) these are equal, so v obeys the same equation as r. It also obeys both boundary conditions, since the sine vanishes at x = 0 and the cosine vanishes at x = L.

On 0 ≤ x ≤ L the cosine is concave and therefore lies on or above its chord: cos(πx/(2L)) ≥ 1 − x/L. Hence v(x,0) ≥ q(L − x)/k ≥ r(x,0).

Even reflection about x = 0 turns the insulated face into an interior plane of a film from −L to L, whose two faces have r = v = 0. The maximum principle for the heat equation, applied to r and to v − r, keeps both non-negative at all later times. Thus 0 ≤ r ≤ v. At x = 0 this is (16).

To bring the relative shortfall below a chosen fraction ε, it suffices to make the right side of (16) equal to εΔT. With (1) this gives the sufficient time

t_ε = τ ln[L/(ε(L − R/2))].   (17)

9. A BEAM SPOT WITH A LATERAL PROFILE

Statement. Replace P1 by the flux profile

q(y) = (q/2)(1 + cos κy),

where y is a coordinate parallel to the surface. The peak flux is q at y = 0, and the repeat length is Λ = 2π/κ. Keep uniform heating down to R at each y, let k be the same in both directions, and let the interface have one uniform temperature T(L). Then the drop at the peak is

ΔT_peak = (1 + F)ΔT/2,   (18)

where ΔT is given by (1) and

F = [cosh κL − cosh κ(L − R)] / [κ²R(L − R/2) cosh κL],   (19)
1/cosh κL ≤ F ≤ 1.   (20)

Proof. The steady heat equation is linear, so the mean part of the flux and its cosine part can be treated separately. The mean part q/2 produces the drop ΔT/2 by (1).

For a cosine part with the full amplitude q, write the temperature measured from T(L) as u(x) cos κy. Then

u″ − κ²u = −g/k,   u′(0) = 0,   u(L) = 0,

with g as in section 3. Multiply by w(x) = sinh κ(L − x), which satisfies w″ = κ²w and w(L) = 0, and integrate over the thickness. Two integrations by parts give

∫₀ᴸ w(u″ − κ²u) dx = [wu′ − w′u]₀ᴸ = w′(0)u(0) = −κ cosh(κL) u(0).

The other boundary terms vanish because w(L), u(L) and u′(0) are zero. Equating this to −(1/k)∫ wg dx gives

u(0) = [q/(kR)] ∫₀ᴿ sinh κ(L − s)/(κ cosh κL) ds.   (21)

The integral is elementary and yields u(0) = F ΔT with F from (19). The actual cosine part has amplitude q/2 and adds FΔT/2 at y = 0, which proves (18).

For the bounds, put z = L − s, so that 0 ≤ z ≤ L. The inequalities z ≤ sinh(κz)/κ ≤ z cosh κz ≤ z cosh κL show that the integrand in (21) lies between z/cosh κL and z. Since [q/(kR)]∫₀ᴿ (L − s) ds = ΔT, integration gives (20).

By (18) and (20), lateral conduction lowers the peak drop by at most the fraction

η = (1 − 1/cosh κL)/2.   (22)

10. NUMERICAL ILLUSTRATION

The model film has L = 500 nm and R = 30 nm, and the absorbed flux under the beam spot is q = 100 W/cm². Its thermal conductivity is assumed to be k = 0.2 W/(m K). All results below belong to this model film.

The effective conduction length is L − R/2 = 485 nm. Equation (1) gives

ΔT = q(L − R/2)/k = 2.42 K.

Of this, 0.0750 K falls across the stopping layer and 2.35 K across the resist beneath it. By (8), any other distribution of the same heat within the range R gives a drop between 2.35 K and 2.50 K.

Further assumed parameters give the size of the corrections, each taken separately:

Radiation: for an assumed interface temperature of 350 K, equation (13) limits the reduction of the drop to 0.00219 K.

Warming: for an assumed heat capacity C = 2 × 10⁶ J/(m³ K) and an assumed warming rate β = 1000 K/s, equation (14) lowers the drop by 0.00125 K.

Switch-on: with the same C, equation (15) gives τ = 1.01 × 10⁻⁶ s. By (17), the drop is within a fraction ε = 0.01 of its steady value after 4.70 × 10⁻⁶ s.

Spot profile: for the profile of section 9 with peak flux q and an assumed repeat length Λ = 1 cm, equation (22) limits the fractional reduction of the peak drop to 2.47 × 10⁻⁸.

The front surface of the model film is therefore 2.42 K hotter than the resist-wafer interface under the premises of section 2.